# Wigner-Kirkwood partial sums and Pauli-blocked strength between atomic shells: test program

```python
# Result under test: for one electron in a local central potential, the dipole
# oscillator strengths f from a bound orbital (n,l), summed over all final n', are
#   (l+1)(2l+3)/(3(2l+1)) for l -> l+1  and  -l(2l-1)/(3(2l+1)) for l -> l-1.
# With occupied shells, blocked strength T_ab = q_a q_b f_ab / g_b moves from shell
# a to shell b (q = electrons in shell, g = 2(2l+1) = capacity); the total stays N.
# Radial functions u(r), with integral of u^2 equal to 1, are expanded in B-splines
# that vanish at r = 0 and at the box radius. Hartree atomic units throughout.
from itertools import combinations
from math import factorial
import numpy as np
import sympy as sp
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.special import lpmv
from pyscf.dft import libxc

# ---------- radial basis and quadrature ----------
box_radius, intervals, degree, stretch = 40.0, 80, 7, 6.0
edges = box_radius * np.expm1(stretch * np.linspace(0, 1, intervals + 1))
edges /= np.expm1(stretch)
nodes, node_weights = np.polynomial.legendre.leggauss(14)
half = np.diff(edges) / 2
middle = (edges[1:] + edges[:-1]) / 2
r = (middle[:, None] + half[:, None] * nodes).ravel()
w = (half[:, None] * node_weights).ravel()
knots = np.r_[[edges[0]] * degree, edges, [edges[-1]] * degree]
splines = BSpline(knots, np.eye(len(knots) - degree - 1), degree)
B = splines(r)[:, 1:-1]
dB = splines.derivative()(r)[:, 1:-1]


def matrix(function_values):
    return B.T @ ((w * function_values)[:, None] * B)


overlap = matrix(np.ones_like(r))
position = matrix(r)
stiffness = dB.T @ (w[:, None] * dB)


def solve_channel(l, v):
    """All energies and coefficient vectors of angular momentum l."""
    return eigh(stiffness / 2 + matrix(v + l * (l + 1) / (2 * r**2)), overlap)


def strengths(l, k, initial, lf, final):
    """f from the k-th state of channel l to every state of channel lf."""
    radial = final[1].T @ position @ initial[1][:, k]
    factor = 2 / 3 * max(l, lf) / (2 * l + 1)
    return factor * (final[0] - initial[0][k]) * radial**2


def sum_up(l):
    return (l + 1) * (2 * l + 3) / (3 * (2 * l + 1))


def sum_down(l):
    return -l * (2 * l - 1) / (3 * (2 * l + 1))


# ---------- angular factor by quadrature ----------
def angular(l, lf, m):
    """Matrix element of cos(theta) between Y_lm and Y_(lf)m."""
    m = abs(m)
    if m > min(l, lf):
        return 0.0
    x, wx = np.polynomial.legendre.leggauss(30)

    def theta(j):
        norm = (2 * j + 1) / 2 * factorial(j - m) / factorial(j + m)
        return np.sqrt(norm) * lpmv(m, j, x)
    return float(np.sum(wx * x * theta(l) * theta(lf)))


for l in range(5):
    for m in range(-l, l + 1):
        closed = ((l + 1)**2 - m**2) / (4 * (l + 1)**2 - 1)
        assert abs(angular(l, l + 1, m)**2 - closed) < 1e-11
    for lf in (l - 1, l + 1):
        if lf >= 0:
            total = sum(angular(l, lf, m)**2 for m in range(-l, l + 1))
            assert abs(total - max(l, lf) / 3) < 1e-11

# ---------- self-consistent argon, local-density exchange only ----------
Z = 18
shells = {"1s": (0, 0), "2s": (0, 1), "2p": (1, 0), "3s": (0, 2), "3p": (1, 1)}
capacity = {name: 2 * (2 * l + 1) for name, (l, k) in shells.items()}


def exchange_potential(n):
    return -np.cbrt(3 * n / np.pi)


samples = np.array([0.01, 0.3, 5.0, 100.0])
library_vx = libxc.eval_xc("lda,", samples)[1][0]
assert np.allclose(exchange_potential(samples), library_vx, rtol=1e-8)


def density_and_potentials(v):
    states = {l: solve_channel(l, v) for l in (0, 1)}
    rho = np.zeros_like(r)
    for name, (l, k) in shells.items():
        rho += capacity[name] * (B @ states[l][1][:, k])**2
    # r*V_H obeys (r V_H)'' = -rho/r, with value Z at the box radius
    coefficients = np.linalg.solve(stiffness, B.T @ (w * rho / r))
    hartree = Z / box_radius + (B @ coefficients) / r
    return states, rho, hartree, exchange_potential(rho / (4 * np.pi * r**2))


v_ar = -(1 + (Z - 1) * np.exp(-1.5 * r)) / r
for iteration in range(100):
    states, rho, v_h, v_x = density_and_potentials(v_ar)
    change = -Z / r + v_h + v_x - v_ar
    residual = np.sum(w * rho * np.abs(change))
    v_ar = v_ar + 0.4 * change
assert residual < 1e-6
states, rho, v_h, v_x = density_and_potentials(v_ar)
kinetic = sum(capacity[s] * states[l][0][k] for s, (l, k) in shells.items())
kinetic -= np.sum(w * rho * v_ar)
energy = kinetic + np.sum(w * rho * (-Z / r + v_h / 2 + 0.75 * v_x))
assert abs(energy + kinetic) < 1e-4          # virial theorem

# ---------- partial sums in three different potentials ----------
largest_error = 0.0
channels = {}
for label, v in (("H", -1 / r), ("oscillator", r**2 / 2), ("Ar", v_ar)):
    channels[label] = [solve_channel(l, v) for l in range(5)]
    ch = channels[label]
    for l in range(4):
        for k in (0, 1):
            if label == "Ar" and l > 1:
                continue                     # only occupied, bound orbitals
            up = strengths(l, k, ch[l], l + 1, ch[l + 1]).sum()
            errors = [abs(up - sum_up(l))]
            if l > 0:
                down = strengths(l, k, ch[l], l - 1, ch[l - 1]).sum()
                errors.append(abs(down - sum_down(l)))
                assert ch[l - 1][0][0] < ch[l][0][k]
            largest_error = max(largest_error, *errors)
assert largest_error < 1e-6

# ---------- hydrogen 2p: symbolic check of one transition ----------
x = sp.symbols("x", positive=True)
integral = sp.integrate(x**3 * 2 * sp.exp(-x) * x * sp.exp(-x / 2) / sp.sqrt(24),
                        (x, 0, sp.oo))
f_symbolic = float(sp.Rational(2, 9) * sp.Rational(-3, 8) * integral**2)
hydrogen = channels["H"]
f_h_down = strengths(1, 0, hydrogen[1], 0, hydrogen[0])
f_h_up = strengths(1, 0, hydrogen[1], 2, hydrogen[2])
assert abs(f_h_down[0] - f_symbolic) < 1e-6

# ---------- an l-dependent potential changes the partial sum ----------
argon = channels["Ar"]
bump_height = 0.5
bump = bump_height * np.exp(-r**2 / 4)
changed_s = solve_channel(0, v_ar + bump)
down_changed = strengths(1, 1, argon[1], 0, changed_s).sum()
u_3p = B @ argon[1][1][:, 1]
r2_bump = np.sum(w * u_3p**2 * r**2 * bump)
assert abs(down_changed - (sum_down(1) + 2 / 9 * r2_bump)) < 1e-6
assert abs(down_changed - sum_down(1)) > 1e-2


# ---------- Pauli blocking ----------
def pair_strength(a, b):
    (la, ka), (lb, kb) = shells[a], shells[b]
    if abs(la - lb) != 1:
        return 0.0
    return strengths(la, ka, argon[la], lb, argon[lb])[kb]


def allowed_strength(a, occupation):
    """Allowed strength of shell a to l-1 and l+1, and its smallest term."""
    l, k = shells[a]
    sums, smallest = [], 0.0
    for lf in (l - 1, l + 1):
        if lf < 0:
            sums.append(0.0)
            continue
        f = occupation[a] * strengths(l, k, argon[l], lf, argon[lf])
        for b, (lb, kb) in shells.items():
            if lb == lf:
                f[kb] *= 1 - occupation[b] / capacity[b]
        sums.append(f.sum())
        smallest = min(smallest, f.min())
    return sums[0], sums[1], smallest


open_shell = {"1s": 2, "2s": 2, "2p": 6, "3s": 1, "3p": 3}
for occupation in (capacity, open_shell):
    total = 0.0
    for a in shells:
        down, up, smallest = allowed_strength(a, occupation)
        moved = sum(occupation[a] * occupation[b] / capacity[b]
                    * pair_strength(a, b) for b in shells)
        assert abs(down + up - (occupation[a] - moved)) < 1e-5
        if occupation is capacity:
            assert smallest > -1e-9          # only absorption remains
        total += down + up
    assert abs(total - sum(occupation.values())) < 1e-5


# Explicit average over all determinants of 3s^1 3p^3, z polarization
def spin_orbitals(l):
    return [(m, s) for m in range(-l, l + 1) for s in (0, 1)]


radial_3s3p = argon[1][1][:, 1] @ position @ argon[0][1][:, 2]
gap = argon[1][0][1] - argon[0][0][2]
z_squared = (angular(0, 1, 0) * radial_3s3p)**2
upward = downward = 0.0
determinants = 0
for s_occ in combinations(spin_orbitals(0), 1):
    for p_occ in combinations(spin_orbitals(1), 3):
        determinants += 1
        for s_orb in spin_orbitals(0):
            for p_orb in spin_orbitals(1):
                if s_orb != p_orb:           # z conserves m and spin
                    continue
                if s_orb in s_occ and p_orb not in p_occ:
                    upward += 2 * gap * z_squared
                if p_orb in p_occ and s_orb not in s_occ:
                    downward -= 2 * gap * z_squared
upward /= determinants
downward /= determinants
f_sp, f_ps = pair_strength("3s", "3p"), pair_strength("3p", "3s")
assert abs(upward - 1 * (1 - 3 / 6) * f_sp) < 1e-9
assert abs(downward - 3 * (1 - 1 / 2) * f_ps) < 1e-9

# ---------- printed results ----------
print("All strengths f are dimensionless; energies in hartree")
for l in range(4):
    print(f"formula l={l}: sum to l+1 = {sum_up(l):.6f}, to l-1 = {sum_down(l):.6f}")
print(f"largest error of partial sums, three potentials: {largest_error:.1e}")
print(f"H 2p->1s: f = {f_h_down[0]:.6f} (symbolic {f_symbolic:.6f})")
print(f"H 2p-> all other s states: f = {f_h_down[1:].sum():.6f}")
print(f"H 2p-> all s: {f_h_down.sum():.6f}; all d: {f_h_up.sum():.6f}")
print(f"Ar nuclear charge {Z}; box radius {box_radius:.0f} bohr; "
      f"{B.shape[1]} splines")
print(f"Ar total energy, exchange-only LDA: {energy:.4f} hartree")
print(f"Ar kinetic energy: {kinetic:.4f} hartree")
for name, (l, k) in shells.items():
    print(f"Ar orbital energy {name}: {argon[l][0][k]:.4f} hartree")
f_3p_s = strengths(1, 1, argon[1], 0, argon[0])
f_3p_d = strengths(1, 1, argon[1], 2, argon[2])
print(f"Ar 3p per electron, unblocked: to s {f_3p_s.sum():.6f}, "
      f"to d {f_3p_d.sum():.6f}")
print(f"Ar 3p per electron to 1s, 2s, 3s: {f_3p_s[0]:.5f}, "
      f"{f_3p_s[1]:.5f}, {f_3p_s[2]:.5f}")
print(f"Ar 3p per electron to empty s states: {f_3p_s[3:].sum():.5f}")
print("Blocked pairs a->b: f_ab, f_ba, strength moved from a to b")
for a, b in combinations(shells, 2):
    if abs(shells[a][0] - shells[b][0]) == 1:
        f_ab, f_ba = pair_strength(a, b), pair_strength(b, a)
        print(f"  {a}->{b}: {f_ab:.5f}, {f_ba:.5f}, {capacity[a] * f_ab:.5f}")
print("Ar shells: electrons, allowed to l-1, allowed to l+1, allowed total")
grand_total = 0.0
for a in shells:
    down, up, smallest = allowed_strength(a, capacity)
    grand_total += down + up
    print(f"  {a}: {capacity[a]}, {down:.4f}, {up:.4f}, {down + up:.4f}")
print(f"Ar total allowed strength: {grand_total:.5f}")
print(f"s-channel bump 0.5*exp(-r^2/4): height {bump_height} hartree")
print(f"  <3p|r^2 bump|3p> = {r2_bump:.5f} hartree bohr^2")
print(f"  3p sum to s becomes {down_changed:.5f} instead of {sum_down(1):.5f}")
print(f"3s^1 3p^3 in the Ar potential, {determinants} determinants:")
print(f"  mean allowed 3s->3p {upward:.5f}, 3p->3s {downward:.5f}")
print("all tests passed")
```

Output:

```
All strengths f are dimensionless; energies in hartree
formula l=0: sum to l+1 = 1.000000, to l-1 = 0.000000
formula l=1: sum to l+1 = 1.111111, to l-1 = -0.111111
formula l=2: sum to l+1 = 1.400000, to l-1 = -0.400000
formula l=3: sum to l+1 = 1.714286, to l-1 = -0.714286
largest error of partial sums, three potentials: 2.3e-11
H 2p->1s: f = -0.138732 (symbolic -0.138732)
H 2p-> all other s states: f = 0.027621
H 2p-> all s: -0.111111; all d: 1.111111
Ar nuclear charge 18; box radius 40 bohr; 85 splines
Ar total energy, exchange-only LDA: -524.5174 hartree
Ar kinetic energy: 524.5174 hartree
Ar orbital energy 1s: -113.7159 hartree
Ar orbital energy 2s: -10.7299 hartree
Ar orbital energy 2p: -8.3782 hartree
Ar orbital energy 3s: -0.8328 hartree
Ar orbital energy 3p: -0.3338 hartree
Ar 3p per electron, unblocked: to s -0.111111, to d 1.111111
Ar 3p per electron to 1s, 2s, 3s: -0.00598, -0.02550, -0.24657
Ar 3p per electron to empty s states: 0.16694
Blocked pairs a->b: f_ab, f_ba, strength moved from a to b
  1s->2p: 0.26681, -0.08894, 0.53362
  1s->3p: 0.01794, -0.00598, 0.03589
  2s->2p: 0.23764, -0.07921, 0.47527
  2s->3p: 0.07649, -0.02550, 0.15299
  2p->3s: 0.01811, -0.05433, 0.10866
  3s->3p: 0.73972, -0.24657, 1.47943
Ar shells: electrons, allowed to l-1, allowed to l+1, allowed total
  1s: 2, 0.0000, 1.4305, 1.4305
  2s: 2, 0.0000, 1.3717, 1.3717
  2p: 6, 0.2336, 6.6667, 6.9002
  3s: 2, 0.0000, 0.6292, 0.6292
  3p: 6, 1.0016, 6.6667, 7.6683
Ar total allowed strength: 18.00000
s-channel bump 0.5*exp(-r^2/4): height 0.5 hartree
  <3p|r^2 bump|3p> = 0.54213 hartree bohr^2
  3p sum to s becomes 0.00936 instead of -0.11111
3s^1 3p^3 in the Ar potential, 40 determinants:
  mean allowed 3s->3p 0.36986, 3p->3s -0.36986
all tests passed
```
